# Why Water Under Strong Tension in a 10 nm Gap Need Not Cavitate: test program

```python
# Result under test: water in a wetted slit of width d is under tension
#   dp = p_vapour - p_liquid = 2*gamma*cos(theta)/d - (p_atm - p_vapour),
# yet the free-bubble barrier 16*pi*gamma^3/(3*dp^2) is thousands of kT,
# and every closed void inside the slit has positive energy.
# gamma: surface tension; theta: contact angle through the liquid.
# SI units inside, except that barriers and void energies are in kT, and the
# meniscus curve and the solvers' length variables are in nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, cumulative_trapezoid
from scipy.optimize import minimize_scalar, brentq

pi = np.pi
nm = 1e-9
kB = const.k
p_atm = const.atm

# Chosen inputs; material values are rough typical ones
T = 298.15
gamma = 0.072
p_vap = 3.2e3
d = 10 * nm
density, molar_mass = 997.0, 0.018015
fin_height, fin_width, young = 50 * nm, 10 * nm, 160e9
wafer_diameter, wait_time = 0.300, 100.0
kT = kB * T


def tension(width, g=gamma, pv=p_vap):
    return 2 * g / width - (p_atm - pv)


def barrier(dp, g=gamma, temp=T):
    return 16 * pi * g**3 / (3 * dp**2) / (kB * temp)


def barrier_search(dp, g=gamma, temp=T, delta=0.0):
    """Maximum over radius of the bubble energy, in kT."""
    def minus_energy(r_nm):
        r = r_nm * nm
        surface = 4 * pi * r**2 * g * (1 - 2 * delta / r)
        return -(surface - 4 * pi * r**3 * dp / 3) / (kB * temp)
    top_nm = 2 * g / dp / nm
    res = minimize_scalar(minus_energy, bounds=(0.3 * top_nm, 2 * top_nm),
                          method="bounded", options={"xatol": 1e-8})
    return -res.fun


def slices(rho, z):
    """Lateral area and volume of a body of revolution made of cones."""
    dz, dr = np.diff(z), np.diff(rho)
    a, b = rho[:-1], rho[1:]
    area = np.sum(pi * (a + b) * np.hypot(dz, dr))
    volume = np.sum(pi * dz * (a * a + a * b + b * b) / 3)
    return area, volume


# Meniscus: integrate a curve of constant curvature from midplane to wall
angle = np.radians(30)
suction_30 = 2 * gamma * np.cos(angle) / d
curvature_nm = suction_30 / gamma * nm


def hit_wall(s, state):
    return state[0] - d / nm / 2


hit_wall.terminal = True
path = solve_ivp(lambda s, u: [np.cos(u[1]), curvature_nm], (0, 20),
                 [0.0, 0.0], events=hit_wall, rtol=1e-10, atol=1e-12)
assert len(path.t_events[0]) == 1
wall_angle = pi / 2 - path.y_events[0][0][1]
assert abs(wall_angle - angle) < 1e-6

# Free bubble
suction = 2 * gamma / d
p_liq = p_atm - suction
dp = tension(d)
r_crit = 2 * gamma / dp
G_bulk = barrier(dp)
V_crit = 4 * pi * r_crit**3 / 3
assert abs(barrier_search(dp) / G_bulk - 1) < 1e-8
simple_barrier = 4 * pi * gamma * d**2 / 3 / kT
vapour_molecules = p_vap * V_crit / kT

# Random closed voids in the slit: positive energy, and area above a sphere's
rng = np.random.default_rng(4)
for trial in range(3000):
    low, high = np.sort(rng.uniform(-d / 2, d / 2, 2))
    touch_low, touch_high = rng.random(2) < 0.6
    low = -d / 2 if touch_low else low
    high = d / 2 if touch_high else high
    z = np.linspace(low, high, 120)
    u = np.linspace(0, 1, 120)
    wave = sum(rng.normal(0, 0.3) * np.cos(k * pi * u) for k in range(1, 5))
    rho = 10 ** rng.uniform(0, 3) * nm * np.exp(wave)
    side, volume = slices(rho, z)
    discs = pi * rho[0]**2, pi * rho[-1]**2
    for degrees in (0, 30, 60):
        c = np.cos(np.radians(degrees))
        cost = side + discs[0] * (c if touch_low else 1)
        cost += discs[1] * (c if touch_high else 1)
        assert gamma * cost - (2 * gamma * c / d) * volume > 0
    assert side + sum(discs) >= (36 * pi * volume**2) ** (1 / 3)


# Flattened void: two flat discs of radius R and a half-round rim
def flat_volume(R):
    return pi * R**2 * d + pi**2 * d**2 * R / 4 + pi * d**3 / 6


def flat_energy(R, pull=dp):
    area = 2 * pi * R**2 + pi**2 * d * R + pi * d**2
    return (gamma * area - pull * flat_volume(R)) / kT


t = np.linspace(-pi / 2, pi / 2, 4001)
R_test = 20 * nm
side, volume = slices(R_test + d / 2 * np.cos(t), d / 2 * np.sin(t))
direct = (gamma * (side + 2 * pi * R_test**2) - dp * volume) / kT
assert abs(direct / flat_energy(R_test) - 1) < 1e-5
R_same = brentq(lambda x: flat_volume(x * nm) / V_crit - 1, 0, 100) * nm
G_same = flat_energy(R_same)
assert G_same > G_bulk
R_scan = np.linspace(0, 1000, 5001) * nm
assert np.all(np.diff(flat_energy(R_scan)) > 0)
# Excess tension does make a wide void favourable
assert flat_energy(1000 * nm, 1.2 * suction) < 0

# Event budget
number_density = density * const.N_A / molar_mass
attempt_rate = kT / const.h
water_volume = pi * wafer_diameter**2 / 4 * fin_height
budget = np.log(number_density * water_volume * wait_time * attempt_rate)
log10_events = (budget - G_bulk) / np.log(10)
dp_limit = np.sqrt(16 * pi * gamma**3 / (3 * kT * budget))
d_limit = 2 * gamma / (dp_limit + p_atm - p_vap)
assert abs(barrier_search(tension(d_limit)) / budget - 1) < 1e-7
assert G_bulk > budget


# Bubble on a flat patch with contact angle theta_p
def patch_factor(theta):
    c = np.cos(theta)
    return (1 + c)**2 * (2 - c) / 4


def patch_search(theta):
    c = np.cos(theta)

    def minus_energy(r_nm):
        r = r_nm * nm
        polar = np.linspace(pi - theta, 0, 2001)
        # polar angle is measured from the outward wall normal
        polar = np.linspace(np.arccos(-c), 0, 2001)
        rho, z = r * np.sin(polar), r * (c + np.cos(polar))
        side, volume = slices(rho, z)
        return -(gamma * (side + c * pi * rho[0]**2) - dp * volume) / kT
    r0 = r_crit / nm
    res = minimize_scalar(minus_energy, bounds=(0.3 * r0, 2 * r0),
                          method="bounded", options={"xatol": 1e-8})
    return -res.fun


for degrees in (30, 90, 120):
    th = np.radians(degrees)
    assert abs(patch_search(th) / (patch_factor(th) * G_bulk) - 1) < 1e-4
patch = np.radians(120)
patch_ratio = patch_factor(patch)
patch_limit = brentq(lambda th: patch_factor(th) * G_bulk - budget,
                     pi / 2, 0.999 * pi)

# Adsorbed film with van der Waals energy A/(12*pi*h^2) per wall
hamaker = 1e-20
film = brentq(lambda h: hamaker / (6 * pi * (h * nm)**3)
              - 2 * gamma / (d - 3 * h * nm), 0.05, 3.0) * nm
film_suction = 2 * gamma / (d - 3 * film)


def emptied_gap(h_nm):
    h = h_nm * nm
    return (2 * gamma + hamaker / (6 * pi * h**2)
            - film_suction * (d - 2 * h)) / gamma


film_min = minimize_scalar(emptied_gap, bounds=(0.05, 3), method="bounded",
                           options={"xatol": 1e-9})
assert abs(film_min.fun) < 1e-7 and abs(film_min.x * nm / film - 1) < 1e-4
film_ratio = barrier(film_suction - p_atm + p_vap) / G_bulk

# Curvature-dependent tension, hot water, dissolved air, empty void
delta = 0.1 * nm
curve_ratio = barrier_search(dp, delta=delta) / G_bulk
assert abs((curve_ratio - 1) / (-6 * delta / r_crit) - 1) < 0.05
T_hot, gamma_hot, p_vap_hot = 353.15, 0.063, 47e3
G_hot = barrier(tension(d, gamma_hot, p_vap_hot), gamma_hot, T_hot)
hot_ratio = G_hot / G_bulk
air_ratio = barrier(suction) / G_bulk
empty_ratio = barrier(-p_liq) / G_bulk


# Elastic walls: beams on a rigid base, neighbouring gaps dry, load equal
# to the suction; a base that deforms lowers the height limit
def tip_deflection(load, height):
    return 3 * load * height**4 / (2 * young * fin_width**3)


x = np.linspace(0, fin_height, 4001)
bending = suction * (fin_height - x)**2 / 2 / (young * fin_width**3 / 12)
slope = cumulative_trapezoid(bending, x, initial=0)
tip = cumulative_trapezoid(slope, x, initial=0)[-1]
assert abs(tip / tip_deflection(suction, fin_height) - 1) < 1e-5


def imbalance(y, height):
    return tip_deflection(2 * gamma / (d - 2 * y), height) - y


height_limit = (d**2 * young * fin_width**3 / (24 * gamma)) ** 0.25
y_scan = np.linspace(0, 0.499 * d, 20001)
assert np.min(imbalance(y_scan, 0.99 * height_limit)) < 0
assert np.min(imbalance(y_scan, 1.01 * height_limit)) > 0
y_tip = brentq(lambda y: imbalance(y * nm, fin_height) / nm,
               0, d / nm / 4) * nm
d_bent = d - 2 * y_tip
bent_ratio = barrier(tension(d_bent)) / G_bulk
product = film_ratio * curve_ratio * hot_ratio * air_ratio * bent_ratio
G_low = product * G_bulk
G_low_patch = G_low * patch_ratio


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("temperature", T, "K", ".2f")
show("surface tension (rough)", gamma, "N/m")
show("vapour pressure (rough)", p_vap / 1e3, "kPa")
show("outside air pressure", p_atm / 1e6, "MPa")
show("gap width", d / nm, "nm")
show("thermal energy kT", kT, "J")
show("meniscus suction", suction / 1e6, "MPa")
show("liquid pressure", p_liq / 1e6, "MPa")
show("tension dp", dp / 1e6, "MPa", ".3f")
show("critical bubble radius", r_crit / nm, "nm")
show("free-bubble barrier", G_bulk * kT, "J")
show("free-bubble barrier", G_bulk, "kT", ".0f")
show("free-bubble barrier", G_bulk * kT / const.e, "eV", ".1f")
show("barrier from (4 pi/3) gamma d^2", simple_barrier, "kT", ".0f")
show("mean vapour molecules in critical bubble", vapour_molecules)
show("flat void, critical volume: disc radius R", R_same / nm, "nm")
show("flat void, critical volume: energy", G_same, "kT", ".0f")
show("flat void, R = 20 nm: energy", flat_energy(R_test), "kT", ".0f")
show("molecule number density", number_density, "1/m^3")
show("attempt rate kT/h", attempt_rate, "1/s")
show("wafer diameter", wafer_diameter * 1e3, "mm")
show("water volume on wafer", water_volume, "m^3")
show("waiting time", wait_time, "s")
show("barrier budget ln N0", budget, "kT", ".1f")
show("log10 of expected events", log10_events, "", ".0f")
show("threshold tension", dp_limit / 1e6, "MPa", ".1f")
show("threshold gap width", d_limit / nm, "nm", ".2f")
show("patch angle", np.degrees(patch), "degrees", ".0f")
show("patch barrier factor", patch_ratio)
show("patch barrier", patch_ratio * G_bulk, "kT", ".0f")
show("patch bubble base radius", r_crit * np.sin(patch) / nm, "nm")
show("patch bubble height", r_crit * (1 + np.cos(patch)) / nm, "nm")
show("angle where flat-patch barrier meets all-molecule budget",
     np.degrees(patch_limit), "degrees", ".1f")
show("Hamaker constant (rough)", hamaker, "J")
show("adsorbed film thickness", film / nm, "nm", ".2f")
show("suction with film", film_suction / 1e6, "MPa", ".2f")
show("barrier ratio, film", film_ratio, "", ".3f")
show("assumed curvature length delta", delta / nm, "nm")
show("barrier ratio, curvature", curve_ratio, "", ".3f")
show("hot water temperature", T_hot, "K", ".2f")
show("hot surface tension (rough)", gamma_hot, "N/m")
show("hot vapour pressure (rough)", p_vap_hot / 1e3, "kPa")
show("barrier in hot water", G_hot, "kT at hot temperature", ".0f")
show("barrier ratio, hot water (each in its own kT)", hot_ratio, "", ".3f")
show("barrier ratio, air at 1 atm in bubble", air_ratio, "", ".3f")
show("barrier ratio, empty void", empty_ratio, "", ".5f")
show("fin height", fin_height / nm, "nm")
show("fin width", fin_width / nm, "nm")
show("silicon Young modulus (rough)", young / 1e9, "GPa")
show("fin tip deflection at fixed suction", tip / nm, "nm", ".2f")
show("fin tip deflection, self-consistent", y_tip / nm, "nm", ".2f")
show("gap width at bent tips", d_bent / nm, "nm", ".2f")
show("barrier ratio, bent walls", bent_ratio, "", ".3f")
show("fin height limit on a rigid base", height_limit / nm, "nm", ".1f")
show("product of lowering ratios, no patch", product, "", ".3f")
show("rough combined barrier, no patch", G_low, "kT", ".0f")
show("rough combined barrier, with flat patch", G_low_patch, "kT", ".0f")
print("tests ok")
```

It prints:

```
temperature: 298.15 K
surface tension (rough): 0.072 N/m
vapour pressure (rough): 3.2 kPa
outside air pressure: 0.1013 MPa
gap width: 10 nm
thermal energy kT: 4.116e-21 J
meniscus suction: 14.4 MPa
liquid pressure: -14.3 MPa
tension dp: 14.302 MPa
critical bubble radius: 10.07 nm
free-bubble barrier: 3.057e-17 J
free-bubble barrier: 7427 kT
free-bubble barrier: 190.8 eV
barrier from (4 pi/3) gamma d^2: 7327 kT
mean vapour molecules in critical bubble: 3.324
flat void, critical volume: disc radius R: 7.686 nm
flat void, critical volume: energy: 10399 kT
flat void, R = 20 nm: energy: 21356 kT
molecule number density: 3.333e+28 1/m^3
attempt rate kT/h: 6.212e+12 1/s
wafer diameter: 300 mm
water volume on wafer: 3.534e-09 m^3
waiting time: 100 s
barrier budget ln N0: 80.3 kT
log10 of expected events: -3191
threshold tension: 137.6 MPa
threshold gap width: 1.05 nm
patch angle: 120 degrees
patch barrier factor: 0.1563
patch barrier: 1161 kT
patch bubble base radius: 8.72 nm
patch bubble height: 5.034 nm
angle where flat-patch barrier meets all-molecule budget: 151.3 degrees
Hamaker constant (rough): 1e-20 J
adsorbed film thickness: 0.32 nm
suction with film: 15.94 MPa
barrier ratio, film: 0.815
assumed curvature length delta: 0.1 nm
barrier ratio, curvature: 0.941
hot water temperature: 353.15 K
hot surface tension (rough): 0.063 N/m
hot vapour pressure (rough): 47 kPa
barrier in hot water: 5459 kT at hot temperature
barrier ratio, hot water (each in its own kT): 0.735
barrier ratio, air at 1 atm in bubble: 0.986
barrier ratio, empty void: 1.00045
fin height: 50 nm
fin width: 10 nm
silicon Young modulus (rough): 160 GPa
fin tip deflection at fixed suction: 0.84 nm
fin tip deflection, self-consistent: 1.07 nm
gap width at bent tips: 7.85 nm
barrier ratio, bent walls: 0.614
fin height limit on a rigid base: 55.2 nm
product of lowering ratios, no patch: 0.342
rough combined barrier, no patch: 2538 kT
rough combined barrier, with flat patch: 397 kT
tests ok
```
